# Effective heat of formation and the first silicide at an interface: a numerical check

```python
"""Effective heat of formation of a compound at a reacting interface.

Result under test:
    H_eff(x) = H * min(x/c, (1-x)/(1-c)),   H < 0
x : atomic fraction of metal M supplied at the interface (rest: silicon)
c : atomic fraction of metal in the compound
H : heat of formation, eV per atom of compound, from the solid elements
H_eff : heat of reaction, eV per supplied atom, when this compound is the
        only product and the excess of one element is left unreacted.
The independent road is minimization of total energy under atom conservation,
and a simulation that assembles formula units from randomly arriving atoms.
Model parameters are round and rough. The heats are of the size found for
nickel silicides, but the supply x_eff = 0.55 is only illustrative: at the
lowest Ni-Si eutectic, near x = 0.54, the same heats favour MSi, not M2Si.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, linprog

EV = const.e
K_B = const.k / EV                         # eV/K
KJ_PER_MOL = EV * const.N_A / 1000.0       # kJ/mol per eV

# name: (metal atoms, silicon atoms, heat of formation in eV/atom)
compounds = {"M2Si": (2, 1, -0.50), "MSi": (1, 1, -0.45),
             "MSi2": (1, 2, -0.31)}
x_eff = 0.55
temperature = 550.0                        # K


def metal_fraction(compound):
    return compound[0] / (compound[0] + compound[1])


def yield_formula(x, compound):
    c = metal_fraction(compound)
    return min(x / c, (1 - x) / (1 - c))


def heat_formula(x, compound):
    return compound[2] * yield_formula(x, compound)


def minimize_energy(x, allowed, mu_metal=-3.7, mu_silicon=-5.2):
    """Lowest total energy of products; returns heat and all amounts."""
    c = np.array([metal_fraction(p) for p in allowed])
    h = np.array([p[2] for p in allowed])
    energy = np.append(c * mu_metal + (1 - c) * mu_silicon + h,
                       [mu_metal, mu_silicon])
    conservation = np.array([np.append(c, [1, 0]),
                             np.append(1 - c, [0, 1])])
    res = linprog(energy, A_eq=conservation, b_eq=[x, 1 - x],
                  bounds=(0, None), method="highs")
    assert res.success
    return res.fun - x * mu_metal - (1 - x) * mu_silicon, res.x


# --- formula against constrained energy minimization ---
largest_error = 0.0
for compound in compounds.values():
    for x in np.linspace(0.02, 0.98, 25):
        for references in ((-3.7, -5.2), (1.3, -0.4)):
            heat, _ = minimize_energy(x, [compound], *references)
            largest_error = max(largest_error,
                                abs(heat - heat_formula(x, compound)))
assert largest_error < 1e-7

# an endothermic compound must not form at all
heat_endo, amounts_endo = minimize_energy(x_eff, [(1, 1, 0.10)])
assert abs(heat_endo) < 1e-7 and amounts_endo[0] < 1e-7

# --- random arrival of atoms and assembly of whole formula units ---
rng = np.random.default_rng(7)
n_arrivals = 200000
simulated = {}
for name, (n_m, n_si, h) in compounds.items():
    stock_m = stock_si = units = 0
    for is_metal in (rng.random(n_arrivals) < x_eff).tolist():
        if is_metal:
            stock_m += 1
        else:
            stock_si += 1
        if stock_m >= n_m and stock_si >= n_si:
            stock_m -= n_m
            stock_si -= n_si
            units += 1
    simulated[name] = units * (n_m + n_si) * h / n_arrivals
    # statistical error of the supplied fraction is about 0.001
    assert abs(simulated[name] - heat_formula(x_eff, compounds[name])) < 0.005

# --- the majority element can be the limiting one ---
_, amounts_m2si = minimize_energy(x_eff, [compounds["M2Si"]])
assert x_eff > 0.5 and amounts_m2si[1] < 1e-7 and amounts_m2si[2] > 0.1
c_m2si = metal_fraction(compounds["M2Si"])
minority_yield = (1 - x_eff) / (1 - c_m2si)
metal_needed = minority_yield * c_m2si
assert metal_needed > x_eff                # impossible: too little metal


# --- crossing compositions ---
def crossing_formula(low, high):
    a = abs(low[2]) / (1 - metal_fraction(low))
    b = abs(high[2]) / metal_fraction(high)
    return a / (a + b), a + b


def crossing_numeric(low, high):
    def difference(x):
        return minimize_energy(x, [low])[0] - minimize_energy(x, [high])[0]
    return brentq(difference, metal_fraction(low), metal_fraction(high))


crossings = {}
for low, high in (("MSi2", "MSi"), ("MSi", "M2Si")):
    x_cross, slope = crossing_formula(compounds[low], compounds[high])
    assert abs(x_cross - crossing_numeric(compounds[low],
                                          compounds[high])) < 1e-6
    crossings[low + "/" + high] = x_cross
x_star, margin_slope = crossing_formula(compounds["MSi"], compounds["M2Si"])
margin = (minimize_energy(x_eff, [compounds["MSi"]])[0]
          - minimize_energy(x_eff, [compounds["M2Si"]])[0])
assert abs(margin - margin_slope * (x_eff - x_star)) < 1e-7

# --- relation to the equilibrium mixture of several products ---
all_compounds = list(compounds.values())
for x in np.linspace(0.02, 0.98, 25):
    best_single = min(heat_formula(x, p) for p in all_compounds)
    assert minimize_energy(x, all_compounds)[0] <= best_single + 1e-7
for name, compound in compounds.items():
    c = metal_fraction(compound)
    others = [p for key, p in compounds.items() if key != name]
    assert minimize_energy(c, others)[0] > compound[2] + 1e-4  # hull vertex
    assert all(minimize_energy(c, [p])[0] > compound[2] + 1e-4
               for p in others)                              # wins at x = c
hull_heat, _ = minimize_energy(x_eff, all_compounds)
c_msi = metal_fraction(compounds["MSi"])
share_m2si = (x_eff - c_msi) / (c_m2si - c_msi)
lever_heat = (share_m2si * compounds["M2Si"][2]
              + (1 - share_m2si) * compounds["MSi"][2])
assert abs(hull_heat - lever_heat) < 1e-7
hull_gap = heat_formula(x_eff, compounds["M2Si"]) - hull_heat

# a hypothetical compound above the hull can still win the ranking
unstable = (3, 2, -0.47)
x_unstable = metal_fraction(unstable)
hull_there = minimize_energy(x_unstable, all_compounds)[0]
rival_there = min(minimize_energy(x_unstable, [p])[0] for p in all_compounds)
assert hull_there < unstable[2] - 1e-4 and unstable[2] < rival_there - 1e-4

# --- sizes of neglected effects, eV per supplied atom ---
error_x, error_h = 0.02, 0.02
y_m2si = yield_formula(x_eff, compounds["M2Si"])
effect_x = margin_slope * error_x
effect_h = error_h * y_m2si


def debye_free_energy(theta, temp):
    z = theta / temp
    integral = quad(lambda t: t**3 / np.expm1(t), 0, z)[0]
    return K_B * (9 * theta / 8 + temp * (3 * np.log(-np.expm1(-z))
                                          - 3 * integral / z**3))


theta_debye, stiffening = 400.0, 0.05
vibration = (debye_free_energy(theta_debye * (1 + stiffening), temperature)
             - debye_free_energy(theta_debye, temperature))
classical = 3 * K_B * temperature * np.log(1 + stiffening)
assert abs(vibration / classical - 1) < 0.05   # quantum correction is small
effect_vibration = y_m2si * vibration

volume_m, volume_si = 0.011, 0.020         # nm^3 per atom
mean_volume = x_eff * volume_m + (1 - x_eff) * volume_si
layer = 2.0                                # nm
gamma_difference = 0.1                     # J/m^2
effect_interface = gamma_difference * 1e-18 / EV * mean_volume / layer
biaxial_modulus, strain = 200e9, 0.01      # Pa, dimensionless
effect_strain = (y_m2si * biaxial_modulus * strain**2
                 * mean_volume * 1e-27 / EV)
barrier_difference = 0.10                  # eV
rate_ratio = np.exp(barrier_difference / (K_B * temperature))
assert effect_x > margin and effect_h > margin
assert effect_x > max(effect_h, effect_vibration, effect_interface,
                      effect_strain)

# --- printed results ---
print("INPUTS (round, rough, illustrative)")
print(f"supplied metal fraction x: {x_eff:.2f}")
print(f"temperature: {temperature:.0f} K")
for name, compound in compounds.items():
    print(f"{name}: metal fraction {metal_fraction(compound):.4f}, "
          f"H = {compound[2]:.2f} eV per compound atom")
print("RESULTS per supplied atom")
for name, compound in compounds.items():
    heat, amounts = minimize_energy(x_eff, [compound])
    print(f"{name}: yield {amounts[0]:.4f}, left M {abs(amounts[1]):.4f}, "
          f"left Si {abs(amounts[2]):.4f}")
    print(f"{name}: H_eff = {heat:.4f} eV = {heat * KJ_PER_MOL:.2f} kJ/mol")
    print(f"{name}: simulated arrivals give {simulated[name]:.4f} eV")
print(f"number of simulated arrivals: {n_arrivals}")
print(f"largest formula error against minimization: {largest_error:.1e} eV")
print(f"M2Si yield if Si wrongly called limiting: {minority_yield:.4f}")
print(f"metal that yield would need: {metal_needed:.4f} per supplied atom")
for pair, value in crossings.items():
    print(f"crossing {pair}: x = {value:.4f}")
print(f"margin of M2Si over MSi: {1000 * margin:.2f} meV")
print(f"slope of margin with x: {margin_slope:.3f} eV")
print(f"change of x that removes the margin: {x_eff - x_star:.4f}")
print(f"equilibrium M2Si+MSi mixture: {hull_heat:.4f} eV")
print(f"share of atoms in M2Si in that mixture: {share_m2si:.3f}")
print(f"M2Si-only product above mixture: {1000 * hull_gap:.1f} meV")
print(f"hypothetical M3Si2 at x = {x_unstable:.2f}: H = {unstable[2]:.2f} eV")
print(f"there: hull {hull_there:.4f} eV, best rival {rival_there:.4f} eV")
print("NEGLECTED EFFECTS per supplied atom")
print(f"error {error_x:.2f} in x: {1000 * effect_x:.1f} meV")
print(f"error {error_h:.2f} eV in H of M2Si: {1000 * effect_h:.1f} meV")
print(f"Debye temperature {theta_debye:.0f} K raised by "
      f"{100 * stiffening:.0f} %: {1000 * effect_vibration:.2f} meV")
print(f"atomic volumes M, Si: {volume_m:.3f}, {volume_si:.3f} nm^3")
print(f"mean atomic volume: {mean_volume:.5f} nm^3")
print(f"interface energy difference {gamma_difference:.1f} J/m^2, layer "
      f"{layer:.0f} nm: {1000 * effect_interface:.2f} meV")
print(f"misfit strain {100 * strain:.0f} %, biaxial modulus "
      f"{biaxial_modulus / 1e9:.0f} GPa: {1000 * effect_strain:.2f} meV")
print(f"thermal energy kT: {1000 * K_B * temperature:.1f} meV")
print(f"rate ratio for barrier difference {barrier_difference:.2f} eV: "
      f"{rate_ratio:.1f}")
print("all tests passed")
```

Output:

```
INPUTS (round, rough, illustrative)
supplied metal fraction x: 0.55
temperature: 550 K
M2Si: metal fraction 0.6667, H = -0.50 eV per compound atom
MSi: metal fraction 0.5000, H = -0.45 eV per compound atom
MSi2: metal fraction 0.3333, H = -0.31 eV per compound atom
RESULTS per supplied atom
M2Si: yield 0.8250, left M 0.0000, left Si 0.1750
M2Si: H_eff = -0.4125 eV = -39.80 kJ/mol
M2Si: simulated arrivals give -0.4112 eV
MSi: yield 0.9000, left M 0.1000, left Si 0.0000
MSi: H_eff = -0.4050 eV = -39.08 kJ/mol
MSi: simulated arrivals give -0.4044 eV
MSi2: yield 0.6750, left M 0.3250, left Si 0.0000
MSi2: H_eff = -0.2092 eV = -20.19 kJ/mol
MSi2: simulated arrivals give -0.2092 eV
number of simulated arrivals: 200000
largest formula error against minimization: 1.2e-15 eV
M2Si yield if Si wrongly called limiting: 1.3500
metal that yield would need: 0.9000 per supplied atom
crossing MSi2/MSi: x = 0.3407
crossing MSi/M2Si: x = 0.5455
margin of M2Si over MSi: 7.50 meV
slope of margin with x: 1.650 eV
change of x that removes the margin: 0.0045
equilibrium M2Si+MSi mixture: -0.4650 eV
share of atoms in M2Si in that mixture: 0.300
M2Si-only product above mixture: 52.5 meV
hypothetical M3Si2 at x = 0.60: H = -0.47 eV
there: hull -0.4800 eV, best rival -0.4500 eV
NEGLECTED EFFECTS per supplied atom
error 0.02 in x: 33.0 meV
error 0.02 eV in H of M2Si: 16.5 meV
Debye temperature 400 K raised by 5 %: 5.88 meV
atomic volumes M, Si: 0.011, 0.020 nm^3
mean atomic volume: 0.01505 nm^3
interface energy difference 0.1 J/m^2, layer 2 nm: 4.70 meV
misfit strain 1 %, biaxial modulus 200 GPa: 1.55 meV
thermal energy kT: 47.4 meV
rate ratio for barrier difference 0.10 eV: 8.2
all tests passed
```
